# Rejection-free Monte Carlo for surface recombination and its mean-field limit: verification in Python

```python
"""Rejection-free kinetic Monte Carlo on a periodic square lattice.

Result under test: with adsorption rate a per empty site, hopping rate h per
occupied-empty bond and recombination rate r per occupied neighbouring pair,
the steady coverage theta tends, for h >> r and h >> a on a large lattice, to
the positive root of a(1-theta) = 4 r theta^2.  The leading correction is
    c = -4 r theta^2 (1-2 theta) mean_k[g^2/(8h(1-g)+2 lam)],
    shift of theta = -4 r c/lam,
where c is the neighbour covariance, g=(cos kx+cos ky)/2, lam=a+8 r theta.
Rates are in 1/s in the example; small test systems use r=1 as the unit.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

random.seed(20417)


class Surface:
    """Lattice with lists of empty sites and of bonds by number of atoms."""

    def __init__(self, L, a, h, r, atoms=0):
        self.a, self.h, self.r, self.M = a, h, r, L * L
        self.ends = []
        self.touching = [[] for _ in range(self.M)]
        for y in range(L):
            for x in range(L):
                i = x + L * y
                for j in ((x + 1) % L + L * y, x + L * ((y + 1) % L)):
                    self.touching[i].append(len(self.ends))
                    self.touching[j].append(len(self.ends))
                    self.ends.append((i, j))
        self.occ = [0] * self.M
        self.empty = list(range(self.M))
        self.empty_pos = list(range(self.M))
        self.bonds = [list(range(2 * self.M)), [], []]
        self.bond_class = [0] * (2 * self.M)
        self.bond_pos = list(range(2 * self.M))
        for site in random.sample(range(self.M), atoms):
            self.flip(site)

    def flip(self, site):
        """Fill an empty site or empty a filled one; update all lists."""
        change = 1 - 2 * self.occ[site]
        self.occ[site] += change
        empty, epos = self.empty, self.empty_pos
        if change == 1:
            p, last = epos[site], empty.pop()
            if last != site:
                empty[p] = last
                epos[last] = p
        else:
            epos[site] = len(empty)
            empty.append(site)
        pools, cls, pos = self.bonds, self.bond_class, self.bond_pos
        for b in self.touching[site]:
            c = cls[b]
            pool = pools[c]
            last = pool.pop()
            if last != b:
                p = pos[b]
                pool[p] = last
                pos[last] = p
            c += change
            cls[b] = c
            pool = pools[c]
            pos[b] = len(pool)
            pool.append(b)

    def total_rate(self):
        return (self.a * len(self.empty) + self.h * len(self.bonds[1])
                + self.r * len(self.bonds[2]))

    def event(self, total):
        """Carry out one event; return 0 hop, 1 adsorption, 2 recombination."""
        u = random.random() * total
        mixed, pairs = self.bonds[1], self.bonds[2]
        hop_rate = self.h * len(mixed)
        if u < hop_rate:
            i, j = self.ends[mixed[int(random.random() * len(mixed))]]
            self.flip(i)
            self.flip(j)
            return 0
        if u - hop_rate < self.a * len(self.empty) or not pairs:
            self.flip(self.empty[int(random.random() * len(self.empty))])
            return 1
        i, j = self.ends[pairs[int(random.random() * len(pairs))]]
        self.flip(i)
        self.flip(j)
        return 2


def mean_field(a, r, single_loss=0.0):
    """Root of a(1-t) = 4 r t^2 + single_loss*t."""
    b = a + single_loss
    return (-b + math.sqrt(b * b + 16 * a * r)) / (8 * r)


def leading_correction(L, a, h, r):
    """Neighbour covariance and coverage shift, leading order in r/h."""
    t = mean_field(a, r)
    lam = a + 8 * r * t
    cosines = np.cos(2 * np.pi * np.arange(L) / L)
    g = (cosines[:, None] + cosines[None, :]) / 2
    c = -4*r*t*t*(1 - 2*t) * np.mean(g**2 / (8*h*(1 - g) + 2*lam))
    return c, -4 * r * c / lam


def steady_run(L, a, h, r, burn, events, blocks=20):
    """Steady averages weighted with mean residence times."""
    t = mean_field(a, r)
    lam = a + 8 * r * t
    s = Surface(L, a, h, r, round(t * L * L))
    for _ in range(burn):
        s.event(s.total_rate())
    sums, counts = np.zeros((blocks, 3)), [0, 0, 0]
    for k in range(blocks):
        time = atoms = pairs = 0.0
        for _ in range(events // blocks):
            total = s.total_rate()
            dt = 1 / total
            time += dt
            atoms += dt * (s.M - len(s.empty))
            pairs += dt * len(s.bonds[2])
            counts[s.event(total)] += 1
        sums[k] = time, atoms / s.M, pairs / (2 * s.M)

    def estimate(row):
        cov, pair = row[1] / row[0], row[2] / row[0]
        # The steady balance has mean zero, so adding it only removes noise.
        return cov, cov + (a * (1 - cov) - 4 * r * pair) / lam
    raw, corrected = estimate(sums.sum(axis=0))
    spread = np.std([estimate(row)[1] for row in sums], ddof=1)
    return dict(raw=raw, cov=corrected, err=spread / math.sqrt(blocks),
                time=sums[:, 0].sum(), counts=counts)


def stationary(G):
    A = G.copy()
    A[-1] = 1.0
    rhs = np.zeros(len(G))
    rhs[-1] = 1.0
    return np.linalg.solve(A, rhs)


def number_chain(M, a, r):
    """Mean and variance of N when all arrangements are equally likely."""
    G = np.zeros((M + 1, M + 1))
    for n in range(M + 1):
        up, down = a * (M - n), 2 * r * n * (n - 1) / (M - 1)
        if n < M:
            G[n + 1, n] += up
        if n > 1:
            G[n - 2, n] += down
        G[n, n] -= up + down
    p, n = stationary(G), np.arange(M + 1)
    mean = p @ n
    return mean, p @ (n - mean)**2


# ---- Full master equation of the 3 x 3 lattice, built from the definition ----
near = [[(x+1) % 3 + 3*y, (x-1) % 3 + 3*y, x + 3*((y+1) % 3),
         x + 3*((y-1) % 3)] for y in range(3) for x in range(3)]
G_ads, G_hop, G_rec = (np.zeros((512, 512)) for _ in range(3))
for s in range(512):
    for i in range(9):
        if not s >> i & 1:
            G_ads[s | 1 << i, s] += 1
            G_ads[s, s] -= 1
        for j in near[i]:
            if j > i:
                n = (s >> i & 1) + (s >> j & 1)
                if n:
                    G = G_hop if n == 1 else G_rec
                    G[s ^ (1 << i) ^ (1 << j), s] += 1
                    G[s, s] -= 1
eta = (np.arange(512)[:, None] >> np.arange(9)) & 1
a3, h3, r3, t3 = 0.7, 2.0, 1.0, 1.0
G3 = a3 * G_ads + h3 * G_hop + r3 * G_rec

# Simulated transient against matrix exponential: sensitive to a and r, but
# hardly to h and only weakly to the distribution of the waiting times.
exact_transient = float(expm(G3 * t3)[:, 0] @ eta.mean(axis=1))
samples = []
for _ in range(4000):
    surf, clock = Surface(3, a3, h3, r3), 0.0
    while True:
        total = surf.total_rate()
        clock += random.expovariate(total)
        if clock > t3:
            break
        surf.event(total)
    samples.append(1 - len(surf.empty) / 9)
kmc_transient = np.mean(samples)
err_transient = np.std(samples, ddof=1) / math.sqrt(len(samples))
assert abs(kmc_transient - exact_transient) < 4 * err_transient

# Exact equation for pair averages, adjacent and diagonal pairs.
p3 = stationary(G3)
cov3 = p3 @ eta[:, 0]
for x in (1, 4):
    C = p3 @ (eta[:, 0] * eta[:, x])
    balance = 2 * a3 * (cov3 - C) - (r3 * C if x in near[0] else 0)
    for z in near[x]:
        if z != 0:
            balance += 2 * h3 * (p3 @ (eta[:, 0] * eta[:, z]) - C)
            balance -= 2 * r3 * (p3 @ (eta[:, 0] * eta[:, x] * eta[:, z]))
    assert abs(balance) < 1e-10

# Fast hopping on the small lattice: error against the number chain ~ 1/h.
chain9 = number_chain(9, a3, r3)[0] / 9
gaps = [stationary(a3*G_ads + hh*G_hop + r3*G_rec) @ eta.mean(axis=1) - chain9
        for hh in (1e3, 1e4)]
assert abs(gaps[1]) < 1e-3 and 9 < gaps[0] / gaps[1] < 11

# ---- Worked example: rough values for an oxygen plasma reactor wall ----
T, p_atom, spacing, sticking = 350.0, 1.0, 0.30, 0.10   # K, mTorr, nm, 1
prefactor, E_rec, E_hop = 1e13, 0.75, 0.60              # 1/s, eV, eV
kT = const.k * T / const.e
mass = 15.999 * const.atomic_mass
flux = p_atom*1e-3*const.torr / math.sqrt(2*math.pi*mass*const.k*T)
site_area = (spacing * 1e-9)**2
hits = flux * site_area
a = sticking * hits
r = prefactor * math.exp(-E_rec / kT)
h = prefactor * math.exp(-E_hop / kT)
theta = mean_field(a, r)
lam = a + 8 * r * theta
L = 20
M = L * L

# Number fluctuations and finite-size shift from the chain.
chain_mean, chain_var = number_chain(M, a, r)
var_formula = 3 * a * (1 - theta) / (2 * lam)
size_shift = chain_mean / M - theta
size_formula = leading_correction(L, a, 1e12 * r, r)[1]
assert abs(chain_var / M / var_formula - 1) < 0.03
assert abs(size_shift / size_formula - 1) < 0.05

# Logarithmic law of the covariance on a large lattice.
h_big = 1e4 * r
c_big = leading_correction(1000, a, h_big, r)[0]
c_log = (-r / (2*h_big) * theta**2 * (1 - 2*theta)
         * (math.log(32 * h_big / lam) / math.pi - 1))
assert abs(c_big / c_log - 1) < 0.01

# Simulations from no hopping to the actual hopping rate.
slow = steady_run(L, a, 0.0, r, 10000, 60000)
equal = steady_run(L, a, r, r, 10000, 120000)
ten = steady_run(L, a, 10 * r, r, 10000, 250000)
fast = steady_run(L, a, h, r, 40000, 350000)
shift_ten = leading_correction(L, a, 10 * r, r)[1]
c_fast, shift_fast = leading_correction(L, a, h, r)
assert slow['cov'] > equal['cov'] > ten['cov'] > theta
# Terms left out of the leading correction are of relative order (r+lam)/h.
assert abs(ten['cov']-theta-shift_ten) < 4*ten['err'] + 0.3*shift_ten
assert abs(fast['cov'] - theta - shift_fast) < 5 * fast['err']
assert abs(fast['cov'] / theta - 1) < 0.01
raw_err = math.sqrt(2 * var_formula / (M * lam * fast['time']))
assert abs(fast['raw'] - theta) < 4 * raw_err
hops_formula = 2 * 10 * (1 - theta) / theta
hops_counted = ten['counts'][0] / ten['counts'][2]
assert abs(hops_counted / hops_formula - 1) < 0.10

# Above half coverage the correction must change sign.
a_high = 12.8 * r
theta_high = mean_field(a_high, r)
high = steady_run(L, a_high, 10 * r, r, 10000, 100000)
assert theta_high > 0.5 and high['cov'] < theta_high - 2 * high['err']

ratio_needed = brentq(
    lambda q: leading_correction(200, a, q * r, r)[1] / theta - 1e-3, 10, 1e5)

# ---- Effects left out of the model, with rough inputs ----


def bethe_pair(t, boltzmann):
    """Pair probability for neighbour energy w, boltzmann=exp(-w/kT)."""
    return brentq(lambda x: x*(1 - 2*t + x) - boltzmann*(t - x)**2,
                  max(0.0, 2*t - 1), t)


repulsion = 0.02                                        # eV
weight = math.exp(-repulsion / kT)
states = np.arange(65536)
bits = ((states[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
n_pair = sum((bits * np.roll(bits, 1, axis=k)).sum(axis=(1, 2)) for k in (1, 2))
prob = 0.6**bits.sum(axis=(1, 2)) * weight**n_pair
prob /= prob.sum()
t_enum, pair_enum = prob @ bits.mean(axis=(1, 2)), prob @ n_pair / 32
pair_bethe = bethe_pair(t_enum, weight)
assert abs(pair_bethe / pair_enum - 1) < 0.03


def repelled_coverage(rate):
    return brentq(lambda t: a*(1 - t) - 4*rate*bethe_pair(t, weight),
                  1e-4, 0.999)


rep_fixed = repelled_coverage(r)
rep_lowered = repelled_coverage(r / weight)
pickup_prob = 0.05
cov_pickup = mean_field(a, r, pickup_prob * hits)
n_e, T_e = 1e16, 3.0                                    # 1/m^3, eV
ion_hits = (0.6 * n_e * site_area
            * math.sqrt(T_e * const.e / (2 * mass)))
cov_ion = mean_field(a, r, ion_hits)
E_des = 1.2                                             # eV
desorption = prefactor * math.exp(-E_des / kT)
p_O2 = 10.0                                             # mTorr
hits_O2 = hits * (p_O2 / p_atom) / math.sqrt(2)
stick_O2 = 0.1 * a / (2 * hits_O2 * (1 - theta))
cov_low, cov_up = (mean_field(a, prefactor * math.exp(-(E_rec + d) / kT))
                   for d in (-0.05, 0.05))

print(f"3x3 test rates a, h, r; time: {a3}, {h3}, {r3}; {t3} (r=1 units)")
print(f"3x3 transient coverage, master equation: {exact_transient:.4f}")
print(f"3x3 transient coverage, simulation: {kmc_transient:.4f}"
      f" +- {err_transient:.4f}")
print(f"3x3 fast-hopping gap at h/r=1e3, 1e4: {gaps[0]:.3e}, {gaps[1]:.3e}")
print(f"Wall temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"O-atom partial pressure: {p_atom:.1f} mTorr")
print(f"Site spacing: {spacing:.2f} nm; sticking probability: {sticking:.2f}")
print(f"Prefactor: {prefactor:.1e} 1/s")
print(f"Recombination barrier: {E_rec:.2f} eV; hop barrier: {E_hop:.2f} eV")
print(f"Atom flux: {flux*1e-4:.3e} 1/(cm^2 s)")
print(f"Atom impacts per site: {hits:.1f} 1/s")
print(f"Adsorption rate a: {a:.2f} 1/s")
print(f"Recombination rate r per pair: {r:.1f} 1/s")
print(f"Hopping rate h per bond: {h:.3e} 1/s; h/r: {h/r:.1f}")
print(f"Mean-field coverage: {theta:.5f}")
print(f"Mean-field areal density: {theta/site_area*1e-4:.3e} atoms/cm^2")
print(f"Atom-loss probability per impact: {sticking*(1-theta):.4f}")
print(f"Relaxation rate lam: {lam:.1f} 1/s; time: {1e3/lam:.2f} ms")
print(f"Simulated lattice: {L} x {L} sites")
print(f"Var N/M, chain and formula: {chain_var/M:.4f}, {var_formula:.4f}")
print(f"Finite-size shift, chain and formula: {size_shift:.3e},"
      f" {size_formula:.3e}")
for label, run in (("0", slow), ("1", equal), ("10", ten),
                   (f"{h/r:.1f}", fast)):
    print(f"Simulated coverage, h/r={label}: {run['cov']:.5f}"
          f" +- {run['err']:.5f}; off mean field"
          f" {100*(run['cov']/theta-1):.2f} %")
print(f"Predicted coverage, h/r=10: {theta+shift_ten:.5f}")
print(f"Predicted coverage, actual h/r: {theta+shift_fast:.5f}")
print(f"Neighbour covariance / theta^2, actual h/r: {c_fast/theta**2:.5f}")
print(f"Raw simulated coverage, actual h/r: {fast['raw']:.4f}"
      f" +- {raw_err:.4f}")
print(f"Hops per recombination at h/r=10, counted and mean field:"
      f" {hops_counted:.1f}, {hops_formula:.1f}")
print(f"Hops per recombination at actual h/r, mean field:"
      f" {2*h/r*(1-theta)/theta:.0f}")
print(f"h/r for 0.1 % coverage error, large lattice: {ratio_needed:.0f}")
print(f"Covariance at h/r=1e4, sum and log law: {c_big:.3e}, {c_log:.3e}")
print(f"High-coverage test: a/r={a_high/r:.1f}, h/r=10,"
      f" mean field {theta_high:.5f}")
print(f"High-coverage simulation: {high['cov']:.5f} +- {high['err']:.5f}")
print(f"4x4 pair probability, enumeration and Bethe: {pair_enum:.5f},"
      f" {pair_bethe:.5f}")
print(f"Coverage with {repulsion:.2f} eV repulsion, r fixed: {rep_fixed:.4f}")
print(f"Coverage with repulsion, barrier lowered by pair's own: {rep_lowered:.4f}")
print(f"Coverage with gas pick-up probability {pickup_prob:.2f}:"
      f" {cov_pickup:.4f}")
print(f"Ion input: density {n_e*1e-6:.1e} 1/cm^3, electron T {T_e:.1f} eV")
print(f"Ion impacts per site: {ion_hits:.2f} 1/s; coverage if each"
      f" removes its atom: {cov_ion:.4f}")
print(f"Thermal desorption at {E_des:.1f} eV: {desorption:.2e} 1/s")
print(f"O2 sticking that adds 10 % to atom supply at {p_O2:.0f} mTorr:"
      f" {stick_O2:.2e}")
print(f"Coverage for recombination barrier -0.05, +0.05 eV:"
      f" {cov_low:.4f}, {cov_up:.4f}")
print("PASS")
```

It prints:

```
3x3 test rates a, h, r; time: 0.7, 2.0, 1.0; 1.0 (r=1 units)
3x3 transient coverage, master equation: 0.3261
3x3 transient coverage, simulation: 0.3286 +- 0.0023
3x3 fast-hopping gap at h/r=1e3, 1e4: 3.116e-06, 3.118e-07
Wall temperature: 350 K; kT: 0.03016 eV
O-atom partial pressure: 1.0 mTorr
Site spacing: 0.30 nm; sticking probability: 0.10
Prefactor: 1.0e+13 1/s
Recombination barrier: 0.75 eV; hop barrier: 0.60 eV
Atom flux: 4.694e+17 1/(cm^2 s)
Atom impacts per site: 422.5 1/s
Adsorption rate a: 42.25 1/s
Recombination rate r per pair: 158.7 1/s
Hopping rate h per bond: 2.293e+04 1/s; h/r: 144.5
Mean-field coverage: 0.22686
Mean-field areal density: 2.521e+14 atoms/cm^2
Atom-loss probability per impact: 0.0773
Relaxation rate lam: 330.2 1/s; time: 3.03 ms
Simulated lattice: 20 x 20 sites
Var N/M, chain and formula: 0.1484, 0.1484
Finite-size shift, chain and formula: 1.304e-04, 1.298e-04
Simulated coverage, h/r=0: 0.25837 +- 0.00082; off mean field 13.89 %
Simulated coverage, h/r=1: 0.23451 +- 0.00038; off mean field 3.37 %
Simulated coverage, h/r=10: 0.22910 +- 0.00035; off mean field 0.99 %
Simulated coverage, h/r=144.5: 0.22719 +- 0.00026; off mean field 0.14 %
Predicted coverage, h/r=10: 0.22872
Predicted coverage, actual h/r: 0.22719
Neighbour covariance / theta^2, actual h/r: -0.00327
Raw simulated coverage, actual h/r: 0.2323 +- 0.0065
Hops per recombination at h/r=10, counted and mean field: 68.6, 68.2
Hops per recombination at actual h/r, mean field: 985
h/r for 0.1 % coverage error, large lattice: 183
Covariance at h/r=1e4, sum and log law: -3.939e-06, -3.938e-06
High-coverage test: a/r=12.8, h/r=10, mean field 0.80000
High-coverage simulation: 0.79887 +- 0.00004
4x4 pair probability, enumeration and Bethe: 0.04126, 0.04197
Coverage with 0.02 eV repulsion, r fixed: 0.2686
Coverage with repulsion, barrier lowered by pair's own: 0.2071
Coverage with gas pick-up probability 0.05: 0.2129
Ion input: density 1.0e+10 1/cm^3, electron T 3.0 eV
Ion impacts per site: 1.62 1/s; coverage if each removes its atom: 0.2258
Thermal desorption at 1.2 eV: 5.26e-05 1/s
O2 sticking that adds 10 % to atom supply at 10 mTorr: 9.15e-04
Coverage for recombination barrier -0.05, +0.05 eV: 0.1065, 0.4416
PASS
```
